# When Bardeen's tunnelling matrix element does not depend on its surface: a program that tests the result

```python
"""
Result under test: Bardeen's tunnelling matrix element
    M(S) = (hbar^2/2m) * integral over S of (chi* grad psi - psi grad chi*).n dS
does not depend on the surface S between sample and tip, provided that the
sample state psi and the tip state chi have equal energies AND their model
potentials U_S and U_T coincide in the region swept by S. In general
    M(S2) - M(S1) = integral of chi* [(U_S - U_T) - (E_S - E_T)] psi dV,
with S2 on the tip side of S1 and n pointing from sample to tip.
Lengths in angstrom (A), energies in eV; energy zero = vacuum level at the tip.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import digamma

KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20            # hbar^2/2m, eV A^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10       # e^2/(4 pi eps0), eV A
HARTREE = sc.physical_constants["Hartree energy in eV"][0]

# Inputs: rough values for hydrogen-depassivation lithography
work_function = 4.5      # eV
bias = 3.0               # V, sample positive
gap = 8.0                # A
well_width = 3.0         # A
image_offset = 1.0       # A, barrier edge lies this far outside the image plane
loss = 0.25              # eV, rough Si-H stretch quantum
temperature = 300.0      # K
kT = sc.k * temperature / sc.e

print(f"hbar^2/2m = {KIN:.4f} eV A^2")
print(f"work function = {work_function:.2f} eV, sample bias = {bias:.2f} V")
print(f"gap = {gap:.2f} A = {gap/10:.2f} nm, well width = {well_width:.2f} A")
print(f"mean field in gap = {bias/gap*100:.1f} MV/cm")

# ---------- Three dimensions: two zero-range wells, curved surfaces ----------
axis = np.linspace(-16, 16, 321)
step = axis[1] - axis[0]
X, Y = np.meshgrid(axis, axis, indexing="ij")
kappa = np.sqrt(work_function / KIN)


def orbital(height, centre, decay):
    """Value of a normalised zero-range orbital and gradient divided by (r-centre)."""
    R = np.sqrt(X**2 + Y**2 + (height - centre)**2)
    value = np.sqrt(decay / (2 * np.pi)) * np.exp(-decay * R) / R
    return value, -value * (decay + 1 / R) / R


def bardeen_3d(height, slope_x, slope_y, decay_s, decay_t):
    """Flux integral over z = height(x, y); n dS = (-slope_x, -slope_y, 1) dx dy."""
    psi, gpsi = orbital(height, 0.0, decay_s)
    chi, gchi = orbital(height, gap, decay_t)
    lateral = -(X * slope_x + Y * slope_y)
    dpsi = gpsi * (lateral + height)
    dchi = gchi * (lateral + height - gap)
    return KIN * np.sum(chi * dpsi - psi * dchi) * step**2


zero = np.zeros_like(X)
dome = 2.5 * np.exp(-(X**2 + Y**2) / 8)
surfaces = {
    "plane z=2 A": (zero + 2, zero, zero),
    "plane z=4 A": (zero + 4, zero, zero),
    "plane z=6 A": (zero + 6, zero, zero),
    "tilted plane": (4 + 0.2 * X, zero + 0.2, zero),
    "dome": (4 + dome, -X / 4 * dome, -Y / 4 * dome),
    "ripple": (4 + np.sin(1.5 * X + 0.5) * np.cos(Y),
               1.5 * np.cos(1.5 * X + 0.5) * np.cos(Y),
               -np.sin(1.5 * X + 0.5) * np.sin(Y)),
}
closed_form = -2 * KIN * kappa * np.exp(-kappa * gap) / gap
print(f"3D: decay constant = {kappa:.4f} 1/A")
print(f"3D: closed-form M = {closed_form:.6e} eV")
for name, (height, sx, sy) in surfaces.items():
    value = bardeen_3d(height, sx, sy, kappa, kappa)
    print(f"3D: M on {name} = {value:.6e} eV")
    assert abs(value / closed_form - 1) < 1e-6

beyond = bardeen_3d(zero + gap + 2, zero, zero, kappa, kappa)
print(f"3D: |M| on plane 2 A beyond tip centre / |M| = {abs(beyond/closed_form):.1e}")
assert abs(beyond / closed_form) < 1e-6

# Exact levels of the joint two-well problem
k_even, k_odd = [brentq(lambda k: k - kappa - sign * np.exp(-k * gap) / gap,
                        kappa / 2, 2 * kappa, xtol=1e-15, rtol=1e-14)
                 for sign in (1, -1)]
half_splitting = KIN * (k_even**2 - k_odd**2) / 2
print(f"3D: half of exact level splitting = {half_splitting:.6e} eV")
assert abs(half_splitting / -closed_form - 1) < 1e-5

# Unequal energies in three dimensions: surface drift against volume integral
kappa_s = np.sqrt((work_function + loss) / KIN)
m_low = bardeen_3d(zero + 2, zero, zero, kappa_s, kappa)
m_high = bardeen_3d(zero + 6, zero, zero, kappa_s, kappa)
nodes, weights = np.polynomial.legendre.leggauss(14)
overlap = sum(2 * w * np.sum(orbital(4 + 2 * t, 0.0, kappa_s)[0]
                             * orbital(4 + 2 * t, gap, kappa)[0]) * step**2
              for t, w in zip(nodes, weights))
print(f"3D, mismatch {loss:.2f} eV: M(6 A)-M(2 A) = {m_high-m_low:.5e} eV")
print(f"3D, mismatch {loss:.2f} eV: volume integral = {loss*overlap:.5e} eV")
assert abs((m_high - m_low) / (loss * overlap) - 1) < 1e-5

# ---------- Planar biased junction: states by diagonalization ----------
# The grid samples the well edges so that the barrier is 8.01 A wide, not 8 A.
# With exact edges M without image potential is -7.304e-4 eV, 0.9% larger in size
# than the value printed here; the other planar values shift by up to about as much.
# The double well shares this error, so its agreement does not reveal it.
# The invariance of M is unaffected.
h = 0.01
z_min = -17.0
z = np.round(z_min + h * np.arange(4501), 6)
off_diagonal = np.full(z.size - 1, -KIN / h**2)
sample_well = (z >= -well_width) & (z < 0)
tip_well = (z > gap) & (z <= gap + well_width)
in_gap = (z >= 0) & (z <= gap)


def index(position):
    return int(round((position - z_min) / h))


def levels(potential, last):
    return eigh_tridiagonal(2 * KIN / h**2 + potential, off_diagonal,
                            eigvals_only=True, select="i", select_range=(0, last))


def tuned_state(barrier, well, energy):
    """Choose the well bottom so that the lowest level lies at the given energy."""
    bottom = brentq(lambda b: levels(np.where(well, b, barrier), 0)[0] - energy,
                    -25.0, 0.0, xtol=1e-11)
    potential = np.where(well, bottom, barrier)
    vector = eigh_tridiagonal(2 * KIN / h**2 + potential, off_diagonal,
                              select="i", select_range=(0, 0))[1][:, 0]
    return vector * np.sign(vector.sum()) / np.sqrt(h), potential, bottom


def junction(barrier_s, barrier_t, energy_s, energy_t):
    """Matrix element at every plane, and check of its drift between 2 A and 6 A."""
    psi, pot_s, bottom_s = tuned_state(barrier_s, sample_well, energy_s)
    chi, pot_t, bottom_t = tuned_state(barrier_t, tip_well, energy_t)
    m = KIN * (chi * np.gradient(psi, h) - psi * np.gradient(chi, h))
    part = slice(index(2), index(6) + 1)
    source = chi * ((pot_s - pot_t) - (energy_s - energy_t)) * psi
    predicted = simpson(source[part], dx=h)
    actual = m[index(6)] - m[index(2)]
    assert abs(actual - predicted) < 1e-3 * np.max(np.abs(m[part]))
    return m, psi, chi, pot_s, bottom_s, bottom_t, predicted


fraction = np.clip(z / gap, 0, 1)
tilted = -bias * (1 - fraction)
level = -work_function

m, psi, chi, pot_s, bottom_s, bottom_t, _ = junction(tilted, tilted, level, level)
main = m[index(4)]
scan = m[index(0.1):index(gap - 0.1) + 1]
spread = np.ptp(scan) / abs(main)
full = np.where(sample_well, bottom_s, np.where(tip_well, bottom_t, tilted))
volume_element = np.sum(chi * (full - pot_s) * psi) * h
pair = levels(full, 1)
print(f"planar: level = {level:.2f} eV, well bottoms: sample {bottom_s:.3f}, tip {bottom_t:.3f} eV")
print(f"planar: M at 2, 4, 6 A = {m[index(2)]:.6e}, {main:.6e}, {m[index(6)]:.6e} eV")
print(f"planar: M at 4 A = {main/HARTREE:.4e} hartree")
print(f"planar: relative spread of M from 0.1 to {gap-0.1:.1f} A = {spread:.1e}")
print(f"planar: volume matrix element = {volume_element:.6e} eV")
print(f"planar: half of double-well splitting = {(pair[1]-pair[0])/2:.6e} eV")
assert spread < 1e-4
assert abs(volume_element / main - 1) < 1e-3
assert abs((pair[1] - pair[0]) / (2 * abs(main)) - 1) < 0.01

inside = m[index(gap + well_width / 2)] / main
print(f"planar: M at middle of tip well / M in gap = {inside:.3f}")
assert abs(inside) < 0.8

# Image potential of both electrodes together, shared by both states
spacing = gap + 2 * image_offset
a = (fraction * gap + image_offset) / spacing
image_pair = -COULOMB / (4 * spacing) * (2 * digamma(1) - digamma(a) - digamma(1 - a)) * in_gap
shared = tilted + image_pair
m_im, _, _, _, b_s, b_t, _ = junction(shared, shared, level, level)
im_value = m_im[index(4)]
im_spread = np.ptp(m_im[index(2):index(6) + 1]) / abs(im_value)
im_pair = levels(np.where(sample_well, b_s, np.where(tip_well, b_t, shared)), 1)
print(f"shared image: potential at mid-gap = {image_pair[index(gap/2)]:.3f} eV")
print(f"shared image: M = {im_value:.4e} eV, |M| ratio to no image = {im_value/main:.2f}")
print(f"shared image: |M|^2 ratio to no image = {(im_value/main)**2:.1f}")
print(f"shared image: relative spread of M, 2 to 6 A = {im_spread:.1e}")
print(f"shared image: half of double-well splitting = {(im_pair[1]-im_pair[0])/2:.4e} eV")
assert im_spread < 1e-4
assert abs((im_pair[1] - im_pair[0]) / (2 * abs(im_value)) - 1) < 0.05

# Cases in which a condition of the theorem is broken
own_s = -COULOMB / (4 * (fraction * gap + image_offset)) * in_gap
own_t = -COULOMB / (4 * ((1 - fraction) * gap + image_offset)) * in_gap
broken = {
    "separate images": (tilted + own_s, tilted + own_t, level, level),
    "field left out": (np.full(z.size, -bias), np.zeros(z.size), level, level),
    f"mismatch {loss:.2f} eV": (tilted, tilted, level - loss, level),
}
for name, case in broken.items():
    result = junction(*case)
    mb = result[0]
    low, high = mb[index(2)], mb[index(6)]
    print(f"{name}: M at 2, 6 A = {low:.4e}, {high:.4e} eV, ratio 6 A/2 A = {high/low:.3f}")
    print(f"{name}: M(6 A)-M(2 A) = {high-low:.4e}, volume integral = {result[6]:.4e} eV")
    assert abs(high / low - 1) > 0.01

m_hot = junction(tilted, tilted, level + kT, level + kT)[0]
print(f"kT at {temperature:.0f} K = {kT:.4f} eV")
print(f"both levels raised by kT: |M| changes by {100*(m_hot[index(4)]/main-1):.2f} %")
assert np.ptp(m_hot[index(2):index(6) + 1]) < 1e-4 * abs(m_hot[index(4)])

print("success")
```

Output:

```
hbar^2/2m = 3.8100 eV A^2
work function = 4.50 eV, sample bias = 3.00 V
gap = 8.00 A = 0.80 nm, well width = 3.00 A
mean field in gap = 37.5 MV/cm
3D: decay constant = 1.0868 1/A
3D: closed-form M = -1.734283e-04 eV
3D: M on plane z=2 A = -1.734283e-04 eV
3D: M on plane z=4 A = -1.734283e-04 eV
3D: M on plane z=6 A = -1.734283e-04 eV
3D: M on tilted plane = -1.734283e-04 eV
3D: M on dome = -1.734283e-04 eV
3D: M on ripple = -1.734283e-04 eV
3D: |M| on plane 2 A beyond tip centre / |M| = 2.1e-15
3D: half of exact level splitting = 1.734283e-04 eV
3D, mismatch 0.25 eV: M(6 A)-M(2 A) = 1.68519e-05 eV
3D, mismatch 0.25 eV: volume integral = 1.68519e-05 eV
planar: level = -4.50 eV, well bottoms: sample -5.734, tip -6.231 eV
planar: M at 2, 4, 6 A = -7.241052e-04, -7.241052e-04, -7.241052e-04 eV
planar: M at 4 A = -2.6610e-05 hartree
planar: relative spread of M from 0.1 to 7.9 A = 1.1e-12
planar: volume matrix element = -7.241052e-04 eV
planar: half of double-well splitting = 7.241060e-04 eV
planar: M at middle of tip well / M in gap = 0.186
shared image: potential at mid-gap = -0.998 eV
shared image: M = -5.7228e-03 eV, |M| ratio to no image = 7.90
shared image: |M|^2 ratio to no image = 62.5
shared image: relative spread of M, 2 to 6 A = 1.2e-12
shared image: half of double-well splitting = 5.7237e-03 eV
separate images: M at 2, 6 A = -4.3531e-03, -4.4582e-03 eV, ratio 6 A/2 A = 1.024
separate images: M(6 A)-M(2 A) = -1.0511e-04, volume integral = -1.0511e-04 eV
field left out: M at 2, 6 A = -3.4981e-04, -2.1967e-03 eV, ratio 6 A/2 A = 6.280
field left out: M(6 A)-M(2 A) = -1.8468e-03, volume integral = -1.8468e-03 eV
mismatch 0.25 eV: M at 2, 6 A = -6.7979e-04, -5.8705e-04 eV, ratio 6 A/2 A = 0.864
mismatch 0.25 eV: M(6 A)-M(2 A) = 9.2742e-05, volume integral = 9.2742e-05 eV
kT at 300 K = 0.0259 eV
both levels raised by kT: |M| changes by 2.85 %
success
```
